# Relaxation volume and elastic energy of a fixed-volume defect cell

## Problem

A neutral point defect in an oxide is modelled in a periodic supercell. The cell is held at the volume that the same number of host unit cells would occupy without the defect, $V=1000\ \text{Å}^3$. All atoms are relaxed inside this fixed cell, and a residual pressure $P=2$ GPa remains. The bulk modulus is $B=160$ GPa.

Take $P>0$ to mean that the cell pushes outward. Assume at first that the defect-free cell has zero pressure at $V$, that the residual stress is a pure pressure, and that $P\ll B$.

1. Find the relaxation volume $\Delta V$, the change of cell volume when the pressure is allowed to fall to zero.
2. Find the elastic energy $E_{\rm ex}$ that the fixed cell holds in excess of the zero-pressure cell, in eV.
3. How do $P$, $\Delta V$ and $E_{\rm ex}$ change if the same defect is placed in a larger cell?
4. How do the answers change if the defect-free cell itself has a pressure $P_h=0.2$ GPa at $V$?
5. Estimate the effect of a pressure-dependent bulk modulus, with $B'=dB/dP=4$, and of unequal principal pressures of 3, 2 and 1 GPa, with shear modulus $G=80$ GPa.
6. Does subtracting $E_{\rm ex}$ give the energy of an isolated defect?

## Solution

### The pressure as a slope of the relaxed energy

Let $U(s,V')$ be the energy of the defective cell at volume $V'$, with the atoms at scaled coordinates $s$ (positions in units of the cell edges). The relaxed energy is

$$E(V')=\min_s U(s,V').$$

Its derivative has two parts, one from the volume and one from the motion of the atoms:

$$\frac{dE}{dV'}=\frac{\partial U}{\partial V'}+\sum_k\frac{\partial U}{\partial s_k}\frac{ds_k}{dV'} .$$

At the minimum every $\partial U/\partial s_k$ vanishes, so the second part drops out. The pressure computed at fixed scaled coordinates is therefore also the slope of the relaxed energy:

$$P=-\frac{dE}{dV'}\bigg|_{V'=V}.$$

The modulus needed below is the curvature of the same relaxed energy, so $B$ must be the modulus with atoms free to relax. Clamping the scaled coordinates at their values for one volume gives an energy that touches $E(V')$ there and lies on or above it elsewhere. A clamped-atom modulus is therefore equal to $B$ or larger, and using it would make $\Delta V$ too small if it is larger.

### 1. Relaxation volume

Let $V_r$ be the volume at which the defective cell has zero pressure. The energy has no linear term there, and to second order

$$E(V')=E(V_r)+\frac12\,E''(V_r)\,(V'-V_r)^2 .$$

The bulk modulus is defined by $B=-V'\,dP/dV'$. Since $P=-dE/dV'$, this is $B=V'E''$, so $E''(V_r)=B/V_r$. Replacing $V_r$ by $V$ in this denominator makes a relative change of order $\Delta V/V$, which is of the same order as the cubic terms already dropped. One defect also changes the modulus of the cell somewhat; here the defective cell is given the host value $B$. Thus

$$E(V')=E(V_r)+\frac{B}{2V}(V'-V_r)^2 .$$

The pressure at the fixed volume is

$$P=-\frac{dE}{dV'}\bigg|_{V}=-\frac{B}{V}(V-V_r)=\frac{B}{V}(V_r-V).$$

With $\Delta V=V_r-V$ this gives

$$\boxed{\Delta V=\frac{PV}{B}}=\frac{2\ \text{GPa}\times1000\ \text{Å}^3}{160\ \text{GPa}}=12.5\ \text{Å}^3 .$$

The sign is positive: a cell that pushes outward expands when released. A defect that pulls the lattice inward has $P<0$ and $\Delta V<0$.

The volume strain is $P/B=1.25\%$. For a cubic cell the edge strain is one third of this, because $V\propto L^3$ gives $dV/V=3\,dL/L$; each edge grows by about $0.42\%$. These small strains are what justify the quadratic expansion.

### 2. Excess elastic energy

Set $V'=V$ in the quadratic energy:

$$E_{\rm ex}=E(V)-E(V_r)=\frac{B(\Delta V)^2}{2V}.$$

Inserting $\Delta V=PV/B$,

$$\boxed{E_{\rm ex}=\frac{B}{2V}\,\frac{P^2V^2}{B^2}=\frac{P^2V}{2B}=\frac12P\,\Delta V}.$$

The factor one half has a direct meaning. As the cell expands, its pressure falls linearly from $P$ to zero, so the mean pressure during the expansion is $P/2$, and the work done is $(P/2)\,\Delta V$. The product $P\,\Delta V$ would be the work at constant pressure.

Numerically,

$$E_{\rm ex}=\tfrac12\times2\ \text{GPa}\times12.5\ \text{Å}^3=12.5\ \text{GPa Å}^3 .$$

Since $1\ \text{GPa Å}^3=10^9\ \text{Pa}\times10^{-30}\ \text{m}^3=10^{-21}$ J $=0.0062415$ eV,

$$E_{\rm ex}=1.25\times10^{-20}\ \text{J}=0.078\ \text{eV}\approx0.08\ \text{eV}.$$

The energy is quadratic in $P$, so it is positive for defects of either sign. Fixing the volume can raise the energy of the relaxed cell but cannot lower it.

The input modulus matters in proportion. If $B$ were 144 GPa, 10% lower, with $P$ and $V$ held fixed, both results would rise by about 11%, to $13.9\ \text{Å}^3$ and $0.087$ eV.

### A direct check on a model crystal

The two formulas can be compared with an explicit relaxation. Take a periodic fcc crystal of 108 atoms in $1000\ \text{Å}^3$, with nearest neighbours joined by anharmonic Morse bonds of length $2.357$ Å. The bond stiffness is chosen to give $B=160$ GPa, and the bond shape gives $B'=4$. The defect is a cluster of 13 atoms, one atom and its twelve neighbours, whose 36 internal bonds prefer to be longer by $0.165$ Å. This misfit is adjusted so that the fixed cell has $P=2$ GPa. The crystal tests the elasticity; it is not a model of an oxide.

The pressure calculated from the bond forces is $2.0000$ GPa, and the slope of the relaxed energy gives $2.0001$ GPa, as the first step of the solution requires. Releasing the volume then gives directly

$$\Delta V=12.34\ \text{Å}^3,\qquad E(V)-E(V_r)=0.0762\ \text{eV}.$$

These are 1.3% and 2.3% below the leading-order values. With the misfit reduced a hundredfold, the ratios of direct result to formula become $0.9999$ for the volume and $0.9998$ for the energy. The differences at full misfit thus shrink with the strain, as corrections to a leading-order law should.

### 3. The same defect in a larger cell

In linear elasticity a defect acts on its surroundings with a fixed set of forces. Their contribution to the mean stress is a fixed quantity divided by the cell volume, so $PV$ is constant. It follows that

$$\Delta V=\frac{PV}{B}=\text{constant},\qquad P=\frac{B\,\Delta V}{V}\propto\frac1V,\qquad E_{\rm ex}=\frac{B(\Delta V)^2}{2V}\propto\frac1V .$$

The form $P^2V/(2B)$ seems to grow with $V$, but that is so only if $P$ is held fixed, which would mean a stronger defect in the larger cell. For a given defect $\Delta V$ is the fixed quantity, and $E_{\rm ex}$ vanishes as $V\to\infty$.

In the model crystal the same cluster was placed in a cell of 256 atoms and $2370\ \text{Å}^3$. The relaxation volume is $12.34\ \text{Å}^3$ again, while the pressure falls to $0.838$ GPa and the energy release to $0.0321$ eV. The ratio of the two energy releases is $0.4216$; the inverse ratio of the volumes is $0.4219$.

### 4. A host that is not at zero pressure

Let the defect-free cell have pressure $P_h$ at $V$. This happens, for example, when the lattice parameter is taken from another calculation. Both cells now relax, each by its own amount:

$$V_r^{\rm def}=V+\frac{PV}{B},\qquad V_r^{\rm host}=V+\frac{P_hV}{B}.$$

The relaxation volume of the defect is the difference:

$$\Delta V=\frac{(P-P_h)V}{B}=\frac{1.8\times1000}{160}\ \text{Å}^3=11.25\ \text{Å}^3 .$$

The formation energy contains the energy of the defective cell minus that of the host cell. The releases $P^2V/(2B)$ and $P_h^2V/(2B)$ therefore also subtract:

$$E_{\rm ex}=\frac{(P^2-P_h^2)V}{2B}=0.0780\ \text{eV}\times\left(1-0.1^2\right)=0.0772\ \text{eV}.$$

A host pressure one tenth as large as $P$ changes the volume by 10% but the energy by 1%. The energy involves the difference of the squares, not the square of the difference, because each cell starts from its own pressure.

This assumes that $P_h$ is a true slope of the computed energy. If it is instead a constant error in the computed stress that is absent from the energy, the true pressures are $P-P_h$ in the defective cell and zero in the host. The energy is then $(P-P_h)^2V/(2B)$.

### 5. Two corrections

**Pressure-dependent modulus.** Let $B=160$ GPa now denote the modulus of the defective cell at zero pressure, and let the modulus grow linearly with pressure:

$$-V'\frac{dP}{dV'}=B+B'P .$$

Separating the variables and integrating from $V_r$, where the pressure is zero, to $V'$ gives

$$\frac1{B'}\ln\!\left(1+\frac{B'P}{B}\right)=\ln\frac{V_r}{V'} .$$

At $V'=V$ this becomes

$$V_r=V\left(1+\frac{B'P}{B}\right)^{1/B'} .$$

With $x=P/B$, the binomial series gives

$$\Delta V=V\left[x-\frac{B'-1}{2}x^2+\frac{(B'-1)(2B'-1)}{6}x^3-\dots\right].$$

For the energy, solve the logarithmic relation for the pressure at a general volume $v$, $P(v)=(B/B')[(V_r/v)^{B'}-1]$, and integrate from $V$ to $V_r$:

$$E_{\rm ex}=\frac{B}{B'}\left[\frac{V(V_r/V)^{B'}-V_r}{B'-1}-\Delta V\right].$$

Since $(V_r/V)^{B'}=1+B'x$, the numerator is $V+B'xV-V_r=B'xV-\Delta V$. Putting both terms over $B'-1$ leaves $B'(xV-\Delta V)$ in the numerator, so

$$E_{\rm ex}=\frac{B(xV-\Delta V)}{B'-1}=\frac{P^2V}{2B}\left[1-\frac{2B'-1}{3}\,\frac PB+\dots\right],$$

where the last form uses the series for $\Delta V$.

For $B'=4$ and $x=0.0125$, the full expressions give $\Delta V=12.27\ \text{Å}^3$ and $E_{\rm ex}=0.0758$ eV. These lie 1.8% and 2.8% below the leading-order results. The cell is stiffer while compressed, so it needs less expansion to lose its pressure. The linear formulas are adequate here. By the two series, their leading relative corrections have sizes $(B'-1)P/(2B)$ for the volume and $(2B'-1)P/(3B)$ for the energy, about 1.9% and 2.9% in this example; the formulas become unreliable when these are no longer small.

**Shear stress.** Let the outward pressure tensor be $p_{ij}=P\delta_{ij}+s_{ij}$, where $P$ is the mean of the principal pressures and $s_{ij}$ has zero trace. Split the strain in the same way into a volume strain $\theta$ and a traceless part $e_{ij}$. For an isotropic solid the energy change per volume, when the fixed cell is strained, is

$$w=\tfrac12B\theta^2+G\,e_{ij}e_{ij}-P\theta-s_{ij}e_{ij},$$

with repeated indices summed. The first two terms are the elastic cost; the last two are the work done by the residual stress. Setting the derivatives to zero gives

$$B\theta=P,\qquad 2G\,e_{ij}=s_{ij}.$$

The first condition does not contain $s_{ij}$, so $\Delta V=V\theta=PV/B$ is unchanged. Inserting both conditions in $w$ gives the energy released:

$$-Vw_{\min}=\frac{P^2V}{2B}+\frac{V\,s_{ij}s_{ij}}{4G}.$$

Principal pressures of 3, 2 and 1 GPa have mean $P=2$ GPa and deviations $1,0,-1$ GPa, so $s_{ij}s_{ij}=2\ \text{GPa}^2$. The added energy is

$$\frac{1000\times2}{4\times80}\ \text{GPa Å}^3=6.25\ \text{GPa Å}^3=0.039\ \text{eV}.$$

The total release is $0.117$ eV, half as much again as the pressure formula alone predicts. In an isotropic solid, and to leading order, the mean pressure fixes the relaxation volume but gives only a lower bound on the energy released when the cell shape may also change. In a crystal of lower than cubic symmetry, such as a tetragonal or monoclinic oxide, shear stress can also change the volume, so the mean pressure no longer fixes $\Delta V$ and the full elastic tensor is required. The lower bound on the energy survives if $B$ is the modulus for uniform scaling of the cell at fixed shape, because freeing the shape can only release more energy; it can fail if $B$ is the smaller modulus measured under hydrostatic pressure with the shape free. For these numbers the shear term changes the energy far more than the nonlinearity does.

### 6. What the excess energy does not contain

$E_{\rm ex}$ is the difference between two periodic calculations, one at fixed volume and one at zero pressure. Neither reproduces the elastic surroundings of an isolated defect. The model crystal shows the consequence. Its defect energies, measured from the perfect crystal, are:

| Cell | Fixed volume | Zero pressure |
|---|---|---|
| 108 atoms | 0.3890 eV | 0.3128 eV |
| 256 atoms | 0.3661 eV | 0.3339 eV |

The fixed-volume energy falls as the cell grows, whereas the zero-pressure energy rises. Suppose that each differs from its large-cell limit $E_\infty$ by a term proportional to $1/V$. With $r=0.4219$ the ratio of the small volume to the large one, eliminating that term gives

$$E_\infty=\frac{E_{256}-r\,E_{108}}{1-r}.$$

The fixed-volume column gives $(0.3661-0.1641)/0.5781=0.349$ eV. The zero-pressure column gives $(0.3339-0.1320)/0.5781=0.349$ eV. These cells are small, and the last digit is not converged: the same extrapolation from cells of 864 and 2048 atoms gives $0.351$ eV, about $0.002$ eV higher. The agreement of the two extrapolations is not a test of the assumed $1/V$ law. The columns differ by the energy release, which varies as $1/V$ by part 3, so the two results would agree whatever size dependence the columns share. The law comes from linear elasticity, and the isotropic case shows its origin. There two defects that exert a pure pressure do not interact at any finite distance. Resolve the strain into waves: each wave lowers the energy by $(PV)^2/[2V(B+4G/3)]$, whatever its direction. The isolated defect corresponds to counting the uniform (zero wave vector) term with this same weight. The fixed cell forbids the uniform strain, so it lacks this term. The zero-pressure cell allows a free uniform expansion, which lowers the energy by the larger amount $(PV)^2/(2VB)=E_{\rm ex}$. The fixed cell is therefore too high by $E_{\rm ex}\,B/(B+4G/3)$ and the zero-pressure cell too low by the remainder, 60% and 40% of $E_{\rm ex}$ for $B=160$ GPa and $G=80$ GPa. Since $PV$ is constant, both errors vary as $1/V$. In an anisotropic crystal the defect also interacts with its images as the inverse cube of their distance, which adds a further $1/V$ term, common to both columns, for cells of the same shape.

On this estimate the small fixed cell is about $0.04$ eV too high and the small zero-pressure cell about $0.04$ eV too low. Subtracting the whole of $E_{\rm ex}$ therefore replaces one error by another of similar size and opposite sign. The answer to the question is no: $E_{\rm ex}$ is not the correction to the isolated defect. Here it is the sum of the sizes of two errors, one in each calculation. The nearly equal division belongs to the elastic constants of this crystal and to the cubic shape of the supercell. For the same crystal, continuum elasticity puts about 45% of $E_{\rm ex}$ in the fixed cell when the images form a simple cubic array and roughly 75% when they form an fcc or bcc array. The division should not be carried over to an oxide without calculation.

### Reading the numbers for an oxide film

The bulk modulus used here is of the order found in dense crystalline oxides. One defect in $1000\ \text{Å}^3$ is a density of $10^{21}\ \text{cm}^{-3}$, very high for a point defect in a semiconductor. The pressure of 2 GPa reflects this artificial density and is not an estimate of the stress in a film. In an amorphous oxide the surroundings of a defect have no cubic symmetry, so the assumption of a pure pressure generally fails. The example with unequal pressures shows that this can move the energy by about $0.04$ eV. The relaxation volume also varies from site to site, so a single cell does not represent the film.

A shift of $0.078$ eV is small beside many defect formation energies, but it matters for concentrations. For dilute defects in equilibrium, at fixed chemical potentials and formation entropy, the concentration varies as $e^{-E_f/kT}$, with $E_f$ the formation energy. The fixed-volume and zero-pressure energies then predict concentrations that differ by a factor

$$e^{E_{\rm ex}/kT}\approx20\ \text{at }300\ \text{K},\qquad 4.5\ \text{at }600\ \text{K},$$

with the fixed-volume energy giving the lower concentration. By part 6, this factor measures the disagreement between the two calculations, not the error of either one.

The restriction to neutral defects is needed throughout. In a charged periodic cell the computed pressure also depends on the reference of the electrostatic potential and on the compensating background, so it cannot be inserted in $PV/B$ without further treatment.

## Computed values

```
GIVEN CELL, LEADING ORDER
cell volume V                       1000.0 A^3
residual pressure P                 2.00 GPa
bulk modulus B                      160.0 GPa
volume strain P/B                   1.250 %
relaxation volume                   12.500 A^3
linear edge strain                  0.417 %
1 GPa A^3                           0.0062415 eV
product P dV                        0.1560 eV
excess elastic energy               0.0780 eV
excess elastic energy               1.250e-20 J
MODEL CRYSTAL, DIRECT RELAXATION
atoms in small and large cell       108, 256
host bulk modulus                   160.00 GPa
host B' (pure number)               4.000
nearest-neighbour distance          2.3570 A
bond misfit in cluster              0.1653 A
virial pressure                     2.0000 GPa
pressure from energy slope          2.0001 GPa
direct relaxation volume            12.337 A^3
direct energy release               0.0762 eV
weak defect: pressure               0.01872 GPa
weak defect: dV direct/formula      0.99986
weak defect: energy direct/formula  0.99977
large cell volume                   2370.4 A^3
large cell pressure                 0.8378 GPa
large cell relaxation volume        12.344 A^3
large cell energy release           0.0321 eV
release ratio large/small           0.4216
volume ratio small/large            0.4219
defect energy fixed, small/large    0.3890, 0.3661 eV
defect energy P=0, small/large      0.3128, 0.3339 eV
NEGLECTED EFFECTS FOR THE GIVEN CELL
Murnaghan B'=4: volume, energy     12.272 A^3, 0.0758 eV
B=144 GPa: volume, energy         13.889 A^3, 0.0867 eV
host at 0.2 GPa: volume, energy     11.250 A^3, 0.0772 eV
principal pressures                 [3. 2. 1.] GPa
shear modulus G                     80.0 GPa
added shear energy                  0.0390 eV
total release with shear            0.1170 eV
kT and exp(E_ex/kT) at 300 K        0.0259 eV, 20.4
kT and exp(E_ex/kT) at 600 K        0.0517 eV, 4.5
```
